# Thickness sensitivity of the lowest subband in a 5 nm InAs film: a numerical check

```python
"""Thickness sensitivity of the lowest subband in a hard-wall InAs film.

Result under test, for thickness L, thickness change d and k = pi/L:
  parabolic level      g = hbar^2 k^2 / (2 m)
  two-band level       E (1 + E/G) = g
  first-order shifts   2 g d/L  and  (2 g d/L) / sqrt(1 + 4 g/G)
m: band-edge mass, G: gap, P: interband coupling, P^2 = G hbar^2/(2 m).
Energies are in eV and lengths in nm. Zero energy is the conduction edge.
The coupled-envelope grid works from the first-order differential equations
and uses neither the level formula nor its derivative.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Rough typical parameters of InAs at room temperature and of an oxide wall.
MASS = 0.023
GAP = 0.354
SPIN_ORBIT = 0.39
COLD_GAP = 0.42
WIDTH = 5.0
CHANGE = 0.3
FIELD_MV_CM = 0.5
BARRIER_C = 3.0
BARRIER_V = 3.0

FREE = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
COUPLING = np.sqrt(GAP * FREE / MASS)
FIELD = FIELD_MV_CM * 0.1  # V/nm


def parabolic_level(width):
    return FREE * (np.pi / width)**2 / MASS


def two_band_level(width):
    g = parabolic_level(width)
    return 0.5 * GAP * (np.sqrt(1 + 4 * g / GAP) - 1)


def linear_shift(level, width=WIDTH, step=0.02):
    """Rise on thinning by CHANGE, from a numerical derivative."""
    return CHANGE * (level(width - step) - level(width + step)) / (2 * step)


def make_grid(width, barrier, cells=250):
    """Nodes carry c, midpoints carry v; c vanishes at the outer ends."""
    h = width / cells
    pad = int(np.ceil(2.0 / h)) if barrier else 0
    total = cells + 2 * pad
    node = h * (np.arange(1, total) - total / 2)
    middle = h * (np.arange(total) + 0.5 - total / 2)
    derivative = np.zeros((total, total - 1))
    index = np.arange(total - 1)
    derivative[index, index] = 1 / h
    derivative[index + 1, index] = -1 / h
    outside_node = (np.abs(node) > width / 2).astype(float)
    outside_node[np.abs(np.abs(node) - width / 2) < h / 4] = 0.5
    outside_middle = np.abs(middle) > width / 2
    return node, middle, derivative, outside_node, outside_middle


def two_band_grid(width, barrier=False, field=0.0, gap=GAP):
    node, middle, derivative, out_n, out_m = make_grid(width, barrier)
    conduction = field * node + BARRIER_C * out_n * barrier
    valence = -gap + field * middle - BARRIER_V * out_m * barrier
    matrix = np.block([[np.diag(conduction), COUPLING * derivative.T],
                       [COUPLING * derivative, np.diag(valence)]])
    values = np.linalg.eigvalsh(matrix)
    return values[values > -gap / 2][0]


def parabolic_grid(width, barrier=False, barrier_mass=1.0):
    _, _, derivative, out_n, out_m = make_grid(width, barrier)
    inverse_mass = np.where(out_m, 1 / barrier_mass, 1 / MASS)
    kinetic = derivative.T @ (FREE * inverse_mass[:, None] * derivative)
    return np.linalg.eigvalsh(kinetic + np.diag(BARRIER_C * out_n * barrier))[0]


def kane_level(k, split):
    """Conduction, light-hole and split-off states with free-electron term."""
    weight = 2 / (3 * GAP) + 1 / (3 * (GAP + split))
    p = np.sqrt(FREE * (1 / MASS - 1) / weight)
    a, b = np.sqrt(2 / 3) * p * k, np.sqrt(1 / 3) * p * k
    matrix = np.array([[0, a, b], [a, -GAP, 0], [b, 0, -GAP - split]])
    return FREE * k**2 + np.linalg.eigvalsh(matrix)[-1]


def two_band_matching(width, height=BARRIER_C):
    def mismatch(energy):
        depth = energy + GAP + BARRIER_V
        k = np.sqrt(energy * (energy + GAP)) / COUPLING
        decay = np.sqrt((height - energy) * depth) / COUPLING
        return (k * np.sin(k * width / 2) * depth
                - decay * np.cos(k * width / 2) * (energy + GAP))
    return brentq(mismatch, 1e-9, two_band_level(width), xtol=1e-13)


def parabolic_matching(width, barrier_mass):
    def mismatch(energy):
        k = np.sqrt(MASS * energy / FREE)
        decay = np.sqrt(barrier_mass * (BARRIER_C - energy) / FREE)
        return (k / MASS * np.sin(k * width / 2)
                - decay / barrier_mass * np.cos(k * width / 2))
    return brentq(mismatch, 1e-9, parabolic_level(width), xtol=1e-13)


# Hard-wall levels and first-order shifts.
g0, e0 = parabolic_level(WIDTH), two_band_level(WIDTH)
factor = np.sqrt(1 + 4 * g0 / GAP)
shift_parabolic = 2 * g0 * CHANGE / WIDTH
shift_two_band = shift_parabolic / factor
for width in (WIDTH - CHANGE, WIDTH, WIDTH + CHANGE):
    assert abs(two_band_grid(width) - two_band_level(width)) < 1e-4
    assert abs(parabolic_grid(width) - parabolic_level(width)) < 1e-4
grid_shift = linear_shift(two_band_grid)
assert abs(grid_shift / shift_two_band - 1) < 1e-3
assert abs(linear_shift(parabolic_grid) / shift_parabolic - 1) < 1e-3
assert 0.077 < shift_parabolic < 0.080
assert 0.026 < shift_two_band < 0.029

# Dispersion mass at the level, from the bulk two-band matrix.
def bulk_level(k):
    return np.linalg.eigvalsh([[0, COUPLING * k], [COUPLING * k, -GAP]])[-1]


k0, dk = np.pi / WIDTH, 1e-4
slope = (bulk_level(k0 + dk) - bulk_level(k0 - dk)) / (2 * dk)
level_mass = 2 * FREE * k0 / slope
assert abs(level_mass / MASS - factor) < 1e-4

# Strong-confinement ceiling, checked in a very narrow mathematical well.
ceiling = COUPLING * np.pi * CHANGE / WIDTH**2
narrow = 0.5
narrow_slope = (two_band_grid(narrow - 0.002)
                - two_band_grid(narrow + 0.002)) / 0.004
narrow_ratio = narrow_slope * narrow**2 / (COUPLING * np.pi)
assert grid_shift < ceiling
assert abs(narrow_ratio - 1) < 2e-3

# Finite thickness changes.
thin_two = two_band_level(WIDTH - CHANGE) - e0
thick_two = two_band_level(WIDTH + CHANGE) - e0
thin_par = parabolic_level(WIDTH - CHANGE) - g0
thick_par = parabolic_level(WIDTH + CHANGE) - g0
assert thin_two > shift_two_band > -thick_two > 0

# Larger band models, with the same band-edge mass.
for split in (0.0, SPIN_ORBIT):
    small_k = 1e-3
    fitted_mass = FREE * small_k**2 / kane_level(small_k, split)
    assert abs(fitted_mass / MASS - 1) < 1e-4
free_level = kane_level(k0, 0.0)
so_level = kane_level(k0, SPIN_ORBIT)
free_shift = linear_shift(lambda w: kane_level(np.pi / w, 0.0))
so_shift = linear_shift(lambda w: kane_level(np.pi / w, SPIN_ORBIT))
assert shift_two_band < free_shift < so_shift < 0.5 * shift_parabolic

# Gap change at fixed coupling, and a transverse field.
cold_shift = linear_shift(lambda w: two_band_grid(w, gap=COLD_GAP))
field_level = two_band_grid(WIDTH, field=FIELD)
field_shift = linear_shift(lambda w: two_band_grid(w, field=FIELD))
assert abs(cold_shift - grid_shift) < 0.05 * grid_shift
assert abs(field_shift - grid_shift) < 0.05 * grid_shift

# Penetration into an oxide, by matching and by direct diagonalization.
wall_level = two_band_matching(WIDTH)
wall_shift = linear_shift(two_band_matching)
wall_mass = MASS * (wall_level + GAP + BARRIER_V) / GAP
wall_par_level = parabolic_matching(WIDTH, wall_mass)
wall_par_shift = linear_shift(lambda w: parabolic_matching(w, wall_mass))
assert abs(two_band_grid(WIDTH, barrier=True) - wall_level) < 1e-3
assert abs(linear_shift(lambda w: two_band_grid(w, barrier=True))
           - wall_shift) < 1e-4
assert abs(parabolic_grid(WIDTH, True, wall_mass) - wall_par_level) < 1e-3
assert abs(linear_shift(lambda w: parabolic_grid(w, True, wall_mass))
           - wall_par_shift) < 1e-4
assert abs(two_band_matching(WIDTH, height=1e8) / e0 - 1) < 1e-3
assert wall_shift < shift_two_band and wall_par_shift < shift_parabolic
other_corrections = [abs(x - shift_two_band) for x in
                     (free_shift, so_shift, cold_shift, field_shift)]
assert abs(wall_shift - shift_two_band) > max(other_corrections)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("InAs band-edge mass (rough)", MASS, "m0", 3)
show("InAs gap (rough)", GAP, "eV", 3)
show("spin-orbit splitting (rough)", SPIN_ORBIT, "eV", 2)
show("film thickness", WIDTH, "nm", 1)
show("thickness change", CHANGE, "nm", 1)
show("hbar^2/(2 m0)", FREE, "eV nm^2", 6)
show("interband coupling P", COUPLING, "eV nm")
show("wave number pi/L", k0, "1/nm")
show("parabolic level", g0, "eV")
show("two-band level", e0, "eV")
show("two-band level, grid", two_band_grid(WIDTH), "eV")
show("reduction factor", factor, "(no unit)", 3)
show("dispersion mass at level", level_mass, "m0")
show("parabolic linear shift", 1e3 * shift_parabolic, "meV", 1)
show("two-band linear shift", 1e3 * shift_two_band, "meV", 1)
show("two-band linear shift, grid", 1e3 * grid_shift, "meV", 1)
show("strong-confinement ceiling", 1e3 * ceiling, "meV", 1)
show("slope/ceiling in 0.5 nm test well", narrow_ratio, "(no unit)", 4)
show("parabolic, thinned by 0.3 nm", 1e3 * thin_par, "meV", 1)
show("parabolic, thickened by 0.3 nm", 1e3 * thick_par, "meV", 1)
show("two-band, thinned by 0.3 nm", 1e3 * thin_two, "meV", 1)
show("two-band, thickened by 0.3 nm", 1e3 * thick_two, "meV", 1)
show("level with free-electron term", free_level, "eV")
show("shift with free-electron term", 1e3 * free_shift, "meV", 1)
show("level with spin-orbit too", so_level, "eV")
show("shift with spin-orbit too", 1e3 * so_shift, "meV", 1)
show("low-temperature gap (rough)", COLD_GAP, "eV", 2)
show("shift at that gap, fixed P", 1e3 * cold_shift, "meV", 1)
show("transverse field", FIELD_MV_CM, "MV/cm", 1)
show("potential drop across film", FIELD * WIDTH, "eV", 2)
show("level change from field", 1e3 * (field_level - e0), "meV", 2)
show("shift with field, mid-film potential fixed", 1e3 * field_shift, "meV", 1)
show("oxide conduction offset (rough)", BARRIER_C, "eV", 1)
show("oxide valence offset (rough)", BARRIER_V, "eV", 1)
show("barrier mass at level", wall_mass, "m0", 3)
show("two-band level, oxide wall", wall_level, "eV")
show("two-band shift, oxide wall", 1e3 * wall_shift, "meV", 1)
show("parabolic level, oxide wall", wall_par_level, "eV")
show("parabolic shift, oxide wall", 1e3 * wall_par_shift, "meV", 1)
show("thermal energy at 300 K", 1e3 * const.k * 300 / const.e, "meV", 1)
print("done: every assertion held")
```

It prints:

```
InAs band-edge mass (rough): 0.023 m0
InAs gap (rough): 0.354 eV
spin-orbit splitting (rough): 0.39 eV
film thickness: 5.0 nm
thickness change: 0.3 nm
hbar^2/(2 m0): 0.038100 eV nm^2
interband coupling P: 0.7658 eV nm
wave number pi/L: 0.6283 1/nm
parabolic level: 0.6540 eV
two-band level: 0.3357 eV
two-band level, grid: 0.3357 eV
reduction factor: 2.896 (no unit)
dispersion mass at level: 0.0666 m0
parabolic linear shift: 78.5 meV
two-band linear shift: 27.1 meV
two-band linear shift, grid: 27.1 meV
strong-confinement ceiling: 28.9 meV
slope/ceiling in 0.5 nm test well: 0.9993 (no unit)
parabolic, thinned by 0.3 nm: 86.1 meV
parabolic, thickened by 0.3 nm: -71.9 meV
two-band, thinned by 0.3 nm: 28.9 meV
two-band, thickened by 0.3 nm: -25.5 meV
level with free-electron term: 0.3455 eV
shift with free-electron term: 28.5 meV
level with spin-orbit too: 0.3602 eV
shift with spin-orbit too: 30.4 meV
low-temperature gap (rough): 0.42 eV
shift at that gap, fixed P: 26.5 meV
transverse field: 0.5 MV/cm
potential drop across film: 0.25 eV
level change from field: -2.72 meV
shift with field, mid-film potential fixed: 27.7 meV
oxide conduction offset (rough): 3.0 eV
oxide valence offset (rough): 3.0 eV
barrier mass at level: 0.229 m0
two-band level, oxide wall: 0.1763 eV
two-band shift, oxide wall: 12.5 meV
parabolic level, oxide wall: 0.2003 eV
parabolic shift, oxide wall: 15.0 meV
thermal energy at 300 K: 25.9 meV
done: every assertion held
```
